# Quadrupole shift of a trapped-ion D level and its cancellation: a numerical check

```python
"""Electric quadrupole shift of a D level of a trapped ion.

Result under test (Hartree atomic units):
  shift(m, n) = (Theta/2) * [3 m^2 - J(J+1)] / [J(2J-1)] * (n . phi . n)
phi   : traceless matrix of second derivatives of the external potential
n     : unit vector along the magnetic field; m : projection of J on n
Theta : quadrupole moment, the mean of -(3 z^2 - r^2)/2 in the state m = J
The shift must cancel over three orthogonal n (first order in phi), and
over all m (any field strength, within one level).
Example: Sr+ 4d, frozen-core nonrelativistic Hartree-Fock.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh
from pyscf import gto, scf

# ---------- units ----------
hartree_J = const.physical_constants["Hartree energy"][0]
bohr_m = const.physical_constants["Bohr radius"][0]
hartree_Hz = hartree_J / const.h
gradient_unit = hartree_J / (const.e * bohr_m**2)      # V/m^2
magneton_Hz_T = const.physical_constants["Bohr magneton"][0] / const.h

# ---------- Sr+ 4d orbital in the field of the Sr2+ core ----------
basis = [[0, [0.10 * 2.6**k, 1.0]] for k in range(18)]
basis += [[1, [0.08 * 2.6**k, 1.0]] for k in range(13)]
basis += [[2, [0.012 * 2.3**k, 1.0]] for k in range(13)]
mol = gto.M(atom="Sr 0 0 0", basis={"Sr": basis}, charge=2, spin=0, verbose=0)
core = scf.RHF(mol)
core.conv_tol = 1e-9
core_energy = core.kernel()
assert core.converged
kinetic = np.einsum("ij,ji->", core.make_rdm1(), mol.intor("int1e_kin"))
virial = -(core_energy - kinetic) / kinetic
assert abs(virial - 2) < 1e-4

fock, overlap = core.get_fock(), core.get_ovlp()
r2_ao = mol.intor("int1e_r2")
zz_ao = mol.intor("int1e_rr").reshape(9, mol.nao, mol.nao)[8]
d_index = np.array([i for i, lab in enumerate(mol.ao_labels(fmt=None))
                    if lab[2].endswith("d")])


def second_d_shell(index):
    """Energies, mean r^2 and quadrupole eigenvalues of the 4d orbitals."""
    sub = np.ix_(index, index)
    energy, coef = eigh(fock[sub], overlap[sub])
    c4d = coef[:, 5:10]
    r2 = c4d.T @ r2_ao[sub] @ c4d
    quad = -0.5 * (3 * c4d.T @ zz_ao[sub] @ c4d - r2)
    return energy[5:10], np.trace(r2) / 5, np.linalg.eigvalsh(quad)


energy_4d, mean_r2, quad_eigs = second_d_shell(d_index)
assert np.ptp(energy_4d) < 1e-6 and energy_4d[0] < 0
assert np.allclose(quad_eigs, mean_r2 * np.array([-2, -1, -1, 2, 2]) / 7,
                   rtol=1e-5, atol=1e-5)
# dropping the most diffuse d functions must hardly matter
reduced = d_index[np.argsort(np.diag(r2_ao)[d_index])[:-5]]
r2_reduced = second_d_shell(reduced)[1]
assert abs(r2_reduced / mean_r2 - 1) < 5e-3
theta = {2.5: 2 * mean_r2 / 7, 1.5: mean_r2 / 5}


# ---------- ten-state space: d electron with spin ----------
def angular_momentum(j):
    m = np.arange(j, -j - 1, -1)
    raising = np.diag(np.sqrt(j * (j + 1) - m[1:] * (m[1:] + 1)), 1)
    return np.array([(raising + raising.T) / 2,
                     (raising - raising.T) / 2j, np.diag(m)])


L = np.array([np.kron(a, np.eye(2)) for a in angular_momentum(2)])
S = np.array([np.kron(np.eye(5), a) for a in angular_momentum(0.5)])
J_op, moment = L + S, L + 2 * S
LS = sum(L[i] @ S[i] for i in range(3))

cos_t, w_t = np.polynomial.legendre.leggauss(8)
angle = 2 * np.pi * np.arange(12) / 12
C, A = np.meshgrid(cos_t, angle, indexing="ij")
weight = (w_t[:, None] * np.full(12, 2 * np.pi / 12)).ravel()
sin_t = np.sqrt(1 - C**2)
x, y, z = [q.ravel() for q in (sin_t * np.cos(A), sin_t * np.sin(A), C)]
plus, minus = x + 1j * y, x - 1j * y
Y = np.array([np.sqrt(15 / 32 / np.pi) * plus**2,
              -np.sqrt(15 / 8 / np.pi) * plus * z,
              np.sqrt(5 / 16 / np.pi) * (3 * z**2 - 1),
              np.sqrt(15 / 8 / np.pi) * minus * z,
              np.sqrt(15 / 32 / np.pi) * minus**2])
assert np.allclose((Y.conj() * weight) @ Y.T, np.eye(5), atol=1e-12)
xyz = np.array([x, y, z])
direction_products = np.einsum("ag,ig,jg,bg,g->ijab", Y.conj(), xyz, xyz,
                               Y, weight)


def coupling(phi):
    """-(1/2) phi_ij r_i r_j for one electron, in Hz; phi in atomic units."""
    orbital = np.einsum("ij,ijab->ab", phi, direction_products)
    return -0.5 * mean_r2 * hartree_Hz * np.kron(orbital, np.eye(2))


ls_value, ls_vector = np.linalg.eigh(LS)
level = {2.5: ls_vector[:, ls_value > 0], 1.5: ls_vector[:, ls_value < 0]}


def along(vector_operator, n):
    return np.einsum("i,iab->ab", n, vector_operator)


def direct_shifts(J, phi, n):
    """Means of the coupling in states of definite m, m ascending, in Hz."""
    P = level[J]
    m, v = np.linalg.eigh(P.conj().T @ along(J_op, n) @ P)
    assert np.allclose(m, np.arange(-J, J + 1), atol=1e-10)
    states = P @ v
    return np.real(np.diag(states.conj().T @ coupling(phi) @ states))


def m_factor(J):
    m = np.arange(-J, J + 1)
    return (3 * m**2 - J * (J + 1)) / (J * (2 * J - 1))


def formula_shifts(J, phi, n):
    return 0.5 * theta[J] * m_factor(J) * (n @ phi @ n) * hartree_Hz


# ---------- shift formula for random gradients and directions ----------
phi_V_mm2 = np.diag([-8.0, -12.0, 20.0])
phi = phi_V_mm2 * 1e6 / gradient_unit
rng = np.random.default_rng(4)
for trial in range(10):
    g = rng.normal(size=(3, 3))
    g = g + g.T
    g = (g - np.eye(3) * np.trace(g) / 3) * phi[2, 2]
    triad, _ = np.linalg.qr(rng.normal(size=(3, 3)))
    for J in (1.5, 2.5):
        rows = np.array([direct_shifts(J, g, n) for n in triad.T])
        expected = np.array([formula_shifts(J, g, n) for n in triad.T])
        assert np.allclose(rows, expected, atol=1e-9)
        assert np.max(np.abs(rows)) > 0.1
        assert np.allclose(rows.mean(axis=0), 0, atol=1e-9)
        assert np.allclose(rows.mean(axis=1), 0, atol=1e-9)

# ---------- worked example ----------
fields = np.array([[1, 2, 2], [2, 1, -2], [2, -2, 1]]) / 3
assert np.allclose(fields @ fields.T, np.eye(3))
table = np.array([direct_shifts(2.5, phi, n) for n in fields])

# linear in phi, but magnetic field comparable with spin-orbit coupling
strong = []
for n in fields:
    _, v = np.linalg.eigh(LS + 0.7 * along(moment, n))
    strong.append(np.real(np.diag(v.conj().T @ coupling(phi) @ v)))
strong = np.array(strong)
assert np.max(np.abs(strong)) > 1
assert np.allclose(strong.mean(axis=0), 0, atol=1e-9)


def exact_shifts(B, n):
    """Eigenvalues within D5/2 minus pure Zeeman energies, in Hz."""
    P = level[2.5]
    zeeman = P.conj().T @ along(moment, n) @ P * magneton_Hz_T * B
    quad = P.conj().T @ coupling(phi) @ P
    return np.linalg.eigvalsh(zeeman + quad) - np.linalg.eigvalsh(zeeman)


B_high, B_low = 5e-6, 1e-9
P = level[2.5]
zeeman_levels = np.linalg.eigvalsh(P.conj().T @ along(moment, fields[0]) @ P)
g_factor = zeeman_levels[1] - zeeman_levels[0]
spacing_high = g_factor * magneton_Hz_T * B_high
spacing_low = g_factor * magneton_Hz_T * B_low
rest = np.mean([exact_shifts(B_high, n) for n in fields], axis=0)
rest_double = np.mean([exact_shifts(2 * B_high, n) for n in fields], axis=0)
assert abs(rest[-1] / rest_double[-1] - 2) < 0.02       # falls as 1/B
assert abs(rest[-1] + rest[0]) < 0.02 * abs(rest[-1])   # odd in m
low = np.array([exact_shifts(B_low, n) for n in fields])
assert np.allclose(low.sum(axis=1), 0, atol=1e-9)
assert abs(low.mean(axis=0)[-1]) > 1                  # direction average fails

# mixing with D3/2 leaves a second-order remainder in the sum over m
unit_coupling = coupling(phi) / np.max(np.abs(coupling(phi)))
remainder = [np.linalg.eigvalsh(LS + eps * unit_coupling)[4:].sum() - 6
             for eps in (1e-3, 2e-3)]
assert remainder[0] > 1e-9 and abs(remainder[1] / remainder[0] - 4) < 0.05

# one field direction tilted by one degree towards the second
tilt = np.radians(1.0)
tilted = np.cos(tilt) * fields[0] + np.sin(tilt) * fields[1]
tilt_error = np.mean([direct_shifts(2.5, phi, n)
                      for n in (tilted, fields[1], fields[2])], axis=0)
cross = fields[0] @ phi @ fields[1]
tilt_linear = theta[2.5] / 3 * m_factor(2.5) * tilt * cross * hartree_Hz
assert np.allclose(tilt_error, tilt_linear, rtol=3e-3)


# ---------- output ----------
def clean(value, digits=4):
    return f"{round(float(value), digits) + 0.0:.{digits}f}"


print(f"Sr2+ Hartree-Fock energy: {core_energy:.3f} hartree")
print(f"virial ratio -V/T: {virial:.6f}")
print(f"Sr+ 4d orbital energy: {energy_4d[0]:.4f} hartree")
print(f"Sr+ 4d mean r^2: {mean_r2:.3f} bohr^2")
print(f"same without most diffuse d functions: {r2_reduced:.3f} bohr^2")
print(f"Theta(D5/2): {theta[2.5]:.3f} e bohr^2")
print(f"Theta(D5/2): {theta[2.5] * const.e * bohr_m**2:.3e} C m^2")
print(f"Theta(D3/2): {theta[1.5]:.3f} e bohr^2")
print("principal gradients xx, yy, zz:", np.diag(phi_V_mm2), "V/mm^2")
print(f"atomic unit of field gradient: {gradient_unit:.4e} V/m^2")
print(f"zz gradient: {phi[2, 2]:.4e} atomic units")
print(f"one hartree / h: {hartree_Hz:.6e} Hz")
print("D5/2 m factors for |m| = 1/2, 3/2, 5/2:",
      ", ".join(clean(f, 2) for f in m_factor(2.5)[3:]))
for k, n in enumerate(fields):
    print(f"direction {k + 1}: 3n =", np.rint(3 * n).astype(int),
          f" n.phi.n = {clean(n @ phi_V_mm2 @ n)} V/mm^2")
    print("  shifts for |m| = 1/2, 3/2, 5/2:",
          ", ".join(clean(s) for s in table[k, 3:]), "Hz")
    print("  mean over all six m:", clean(table[k].mean()), "Hz")
print("mean over three directions, |m| = 1/2, 3/2, 5/2:",
      ", ".join(clean(s) for s in table.mean(axis=0)[3:]), "Hz")
print(f"g factor of D5/2 (electron spin g = 2): {g_factor:.4f}")
print(f"high field: {B_high * 1e6:.1f} microtesla, "
      f"Zeeman spacing {spacing_high / 1e3:.3f} kHz")
print(f"  direction mean left over, m = +5/2: {rest[-1] * 1e3:.4f} mHz")
print(f"  direction mean left over, m = -5/2: {rest[0] * 1e3:.4f} mHz")
print(f"  same for m = +5/2 at doubled field: {rest_double[-1] * 1e3:.4f} mHz")
print(f"low field: {B_low * 1e9:.1f} nanotesla, "
      f"Zeeman spacing {spacing_low:.3f} Hz")
print(f"  direction mean of top level shift: {low.mean(axis=0)[-1]:.3f} Hz")
print("  sum over six levels, each direction:",
      ", ".join(clean(s) for s in low.sum(axis=1)), "Hz")
print(f"fine-structure remainder ratio, doubled coupling: "
      f"{remainder[1] / remainder[0]:.3f}")
print(f"n1.phi.n2: {fields[0] @ phi_V_mm2 @ fields[1]:.4f} V/mm^2")
print(f"1 degree tilt, mean error for |m| = 5/2: {tilt_error[-1]:.4f} Hz")
print(f"  linear estimate: {tilt_linear[-1]:.4f} Hz")
print("all good")
```

Printed output:

```
Sr2+ Hartree-Fock energy: -3130.932 hartree
virial ratio -V/T: 2.000022
Sr+ 4d orbital energy: -0.3128 hartree
Sr+ 4d mean r^2: 11.843 bohr^2
same without most diffuse d functions: 11.843 bohr^2
Theta(D5/2): 3.384 e bohr^2
Theta(D5/2): 1.518e-39 C m^2
Theta(D3/2): 2.369 e bohr^2
principal gradients xx, yy, zz: [ -8. -12.  20.] V/mm^2
atomic unit of field gradient: 9.7174e+21 V/m^2
zz gradient: 2.0582e-15 atomic units
one hartree / h: 6.579684e+15 Hz
D5/2 m factors for |m| = 1/2, 3/2, 5/2: -0.80, -0.20, 1.00
direction 1: 3n = [1 2 2]  n.phi.n = 2.6667 V/mm^2
  shifts for |m| = 1/2, 3/2, 5/2: -2.4438, -0.6110, 3.0548 Hz
  mean over all six m: 0.0000 Hz
direction 2: 3n = [ 2  1 -2]  n.phi.n = 4.0000 V/mm^2
  shifts for |m| = 1/2, 3/2, 5/2: -3.6657, -0.9164, 4.5822 Hz
  mean over all six m: 0.0000 Hz
direction 3: 3n = [ 2 -2  1]  n.phi.n = -6.6667 V/mm^2
  shifts for |m| = 1/2, 3/2, 5/2: 6.1095, 1.5274, -7.6369 Hz
  mean over all six m: 0.0000 Hz
mean over three directions, |m| = 1/2, 3/2, 5/2: 0.0000, 0.0000, 0.0000 Hz
g factor of D5/2 (electron spin g = 2): 1.2000
high field: 5.0 microtesla, Zeeman spacing 83.977 kHz
  direction mean left over, m = +5/2: 2.5864 mHz
  direction mean left over, m = -5/2: -2.5863 mHz
  same for m = +5/2 at doubled field: 1.2932 mHz
low field: 1.0 nanotesla, Zeeman spacing 16.795 Hz
  direction mean of top level shift: 10.838 Hz
  sum over six levels, each direction: 0.0000, 0.0000, 0.0000 Hz
fine-structure remainder ratio, doubled coupling: 4.001
n1.phi.n2: -13.3333 V/mm^2
1 degree tilt, mean error for |m| = 5/2: -0.1775 Hz
  linear estimate: -0.1777 Hz
all good
```
